\section*{Band-edge shift from a small strain, compared with thermal energy}

\section*{Problem}

A region of a semiconductor chip is under mechanical stress. The lattice there is stretched by a strain of $0.5$ percent, and the edge of the conduction band responds with a deformation potential of magnitude $10$ eV. Both are round model values. The temperature is $300$ K.

\begin{enumerate}
\item[(a)] How far does the band edge move, and how does the shift compare with the thermal energy $k_BT$?
\item[(b)] How can a deformation potential be of the order of $10$ eV, when the band gap of a semiconductor may be only about $1$ eV?
\item[(c)] How accurate is a shift proportional to strain, and does the gap change by the same amount?
\item[(d)] Suppose the deformation potential multiplies the relative change of volume, while the $0.5$ percent is measured along a loaded direction. What are the shifts for a bar pulled along one axis and for a film stretched equally along two axes? Take an isotropic solid with Young's modulus $Y=150$ GPa and Poisson ratio $\nu=0.28$.
\item[(e)] What does a shift of this size do to the density of conduction electrons?
\end{enumerate}

Strain is a relative change of length or of volume, so it has no unit. It is positive for stretching.

\section*{(a) The shift and the thermal energy}

Let $E(s)$ be the energy of the band edge when the strain is $s$. If $E$ is a smooth function, it can be expanded about the unstrained state:
\begin{equation}
E(s)=E(0)+D\,s+O(s^2),\qquad D=\left.\frac{dE}{ds}\right|_{s=0}.
\end{equation}
The slope $D$ is the deformation potential. It has the unit of energy, because $s$ is a pure number. To first order the shift is
\begin{equation}
\Delta E=E(s)-E(0)=D\,s .
\label{eq:linear}
\end{equation}
Its sign is that of the product $Ds$. Only the magnitude of $D$ is given, so only the magnitude of the shift follows:
\begin{equation}
|\Delta E|=10\ \text{eV}\times 0.005=0.050\ \text{eV}=50\ \text{meV},
\end{equation}
or $8.0\times10^{-21}$ J. At $300$ K the thermal energy is $k_BT=25.85$ meV, so
\begin{equation}
\frac{|\Delta E|}{k_BT}=\frac{50.0}{25.85}=1.93 .
\end{equation}
The band edge moves by about twice the thermal energy.

The ratio is proportional to strain and inversely proportional to temperature. It falls to one at $300\ \text{K}\times1.934=580$ K if the strain is kept, or at a strain of $0.02585/10\approx0.26$ percent if the temperature is kept. Strains well below that value move the edge by less than $k_BT$.

\section*{(b) How the deformation potential can be so large}

A one-dimensional model shows one possible origin of this energy scale. An electron of mass $m$ moves in a lattice of period $a$, with potential energy
\begin{equation}
V(x)=2V_1\cos\frac{2\pi x}{a}.
\end{equation}
When the lattice is stretched, the period becomes $a(1+s)$. The model assumes that the amplitude $V_1$ and the average of the potential, which is the zero of energy, do not change.

Introduce a coordinate $y$ that is stretched with the lattice, $x=(1+s)y$. The potential then no longer contains the strain:
\begin{equation}
2V_1\cos\frac{2\pi x}{a(1+s)}=2V_1\cos\frac{2\pi y}{a}.
\end{equation}
The derivative changes as $d/dx=(1+s)^{-1}d/dy$, and the kinetic energy contains it twice. The Hamiltonian becomes
\begin{equation}
H(s)=\frac{T}{(1+s)^2}+V,\qquad T=-\frac{\hbar^2}{2m}\frac{d^2}{dy^2}.
\label{eq:H}
\end{equation}
The band edges considered here lie at the zone boundary, where the wave function changes sign from one cell to the next, $\psi(y+a)=-\psi(y)$. This condition does not contain $s$ either. Strain therefore enters through the kinetic energy alone.

Now let $\psi_s$ be the normalized edge state, so that $E(s)=\langle\psi_s|H(s)|\psi_s\rangle$. Differentiation gives three terms:
\begin{equation}
\frac{dE}{ds}=\Big\langle\psi_s\Big|\frac{dH}{ds}\Big|\psi_s\Big\rangle
+\Big\langle\frac{d\psi_s}{ds}\Big|H\Big|\psi_s\Big\rangle
+\Big\langle\psi_s\Big|H\Big|\frac{d\psi_s}{ds}\Big\rangle .
\end{equation}
Because $H\psi_s=E\psi_s$, the last two terms add up to $E\,d\langle\psi_s|\psi_s\rangle/ds$. This is zero, since the norm stays equal to one. The first term remains, which is the Hellmann--Feynman theorem. From equation (\ref{eq:H}), $dH/ds=-2T/(1+s)^3$, and at $s=0$
\begin{equation}
D=-2\langle T\rangle .
\label{eq:D}
\end{equation}
Stretching lengthens the electron's wave and lowers its kinetic energy, hence the minus sign. The factor two comes from the inverse square of the length.

The size of $\langle T\rangle$ follows from the two plane waves $e^{\pm i\pi y/a}$. Each has the kinetic energy
\begin{equation}
T_0=\frac{\hbar^2\pi^2}{2ma^2}.
\end{equation}
Since $V=V_1(e^{2\pi iy/a}+e^{-2\pi iy/a})$, the potential couples the two waves with matrix element $V_1$. Within this pair
\begin{equation}
H(0)=\begin{pmatrix}T_0&V_1\\V_1&T_0\end{pmatrix},\qquad E_\pm=T_0\pm V_1 .
\label{eq:two}
\end{equation}
The two energies are the edges of a gap of width $2V_1$. Both states are equal mixtures of the two waves, so both have $\langle T\rangle=T_0$.

For $a=0.27$ nm, $T_0=5.158$ eV, and the estimate is $D\approx-10.3$ eV. The close match with the given $10$ eV is a result of this choice of $a$: since $D$ is proportional to $1/a^2$, periods of $0.2$ and $0.3$ nm give magnitudes of about $19$ and $8$ eV. Only the order of magnitude is meaningful. With $V_1=0.5$ eV, a calculation with more plane waves gives $\langle T\rangle=5.164$ eV at both edges, hence $D=-10.33$ eV. The excess of $0.006$ eV can be traced. The potential mixes in waves $e^{\pm3\pi iy/a}$, whose kinetic energy $9T_0$ lies $8T_0$ higher. To leading order the mixing amplitude has magnitude $V_1/(8T_0)$, its square is the weight, and the added kinetic energy is
\begin{equation}
\left(\frac{V_1}{8T_0}\right)^2 8T_0=\frac{V_1^2}{8T_0}=\frac{0.25}{41.3}\ \text{eV}\approx0.006\ \text{eV}.
\end{equation}

In this model the deformation potential is thus set by the kinetic energy of an electron whose wavelength is comparable to the atomic spacing, and not by the gap. The gap here is $1$ eV, and $|D|$ is ten times larger.

The model shows that a deformation potential can be much larger than the gap. It does not predict $D$ for a given semiconductor, where the potential itself changes with strain. This change can matter as much as the kinetic energy. If, for example, the average potential is $-U$ and varies inversely with the length, it becomes $-U/(1+s)\approx-U+Us$, which adds $U$ to $D$ and opposes the kinetic term. The $D$ of the model also belongs to strain along the electron's wave. If a three-dimensional solid expands equally in all directions by a small volume strain $s_V$, each length grows by $s_V/3$. With the same assumption of an unchanged potential, the shift is $-2\langle T\rangle s_V/3$, where $\langle T\rangle$ is now the kinetic energy of the full three-dimensional motion. The coefficient of the volume strain is therefore one third of the coefficient of the length strain $s_V/3$ in the same solid. A deformation potential has a meaning only together with the strain it multiplies.

\section*{(c) Accuracy of the linear law, and the gap}

Within the two-wave approximation the strained edges follow from equation (\ref{eq:two}) when $T_0$ is replaced by $T_0/(1+s)^2$. The term $\pm V_1$ cancels in the shift:
\begin{align}
\Delta E&=T_0\left[\frac{1}{(1+s)^2}-1\right]\\
&=T_0\left[-2s+3s^2+O(s^3)\right]\\
&=-2T_0s\left[1-\tfrac32 s+O(s^2)\right].
\end{align}
For stretching, the true shift is smaller in magnitude than the linear one. The difference, relative to the linear shift, is about $3s/2=0.75$ percent at $s=0.005$. For compression $s$ is negative and the true shift is the larger one.

A direct calculation of the energies on a spatial grid, with the cell actually stretched, gives a shift of $-51.26$ meV at each edge. The linear law gives $-51.64$ meV. The difference is $0.74$ percent of the linear shift, in agreement with the estimate. Rounding $D$ from $-10.33$ to $-10$ eV would change the shift by about $3$ percent, which is more than the effect of the curvature of $E(s)$.

The gap behaves differently. In the two-wave approximation it is
\begin{equation}
E_+(s)-E_-(s)=2V_1,
\end{equation}
which does not depend on strain. The calculation without this approximation finds a gap change of about $0.003$ meV, while each edge moves by about $51$ meV. The edges move together because their mean kinetic energies are nearly equal.

This near-cancellation belongs to the model. If each edge is a single level that shifts linearly, the gap changes to first order by $(D_c-D_v)s$, with one deformation potential for the conduction edge and one for the valence edge, both referred to the same zero of energy. A shift of $50$ meV in one edge therefore says nothing about the gap until the other edge is known. Some semiconductors have several equivalent conduction minima, which a directional strain can move apart. The edge is then the lowest of them, and its slope can differ between stretching and compression. To compare a strained region with an unstrained one, the energy zeros of the two regions must also be related to each other.

The linear law can fail at small strain if another level lies close by. Take two levels at $\pm g$ that strain couples with a matrix element $Bs$:
\begin{equation}
\begin{pmatrix}g&Bs\\Bs&-g\end{pmatrix},\qquad
E^2=g^2+B^2s^2,\qquad E=\pm\sqrt{g^2+B^2s^2}.
\end{equation}
For $|Bs|\ll g$ the upper level moves by $B^2s^2/(2g)$, which is quadratic in strain. For $|Bs|\gg g$ its energy approaches $|Bs|$, which grows for either sign of strain. The slope at zero strain is zero, so the linear law predicts no shift in either case. Equation (\ref{eq:linear}) needs an edge that is well separated from the levels to which strain couples it.

\section*{(d) Which strain is 0.5 percent?}

Let $\epsilon_1,\epsilon_2,\epsilon_3$ be the strains along three perpendicular axes, with no shear between them. The relative change of volume is
\begin{equation}
(1+\epsilon_1)(1+\epsilon_2)(1+\epsilon_3)-1\approx\epsilon_1+\epsilon_2+\epsilon_3\equiv s_V,
\end{equation}
where products of strains have been dropped. The band edge is now assumed to respond to $s_V$ alone, $|\Delta E|=|D|\,|s_V|$ with $|D|=10$ eV. Any response to a change of shape at fixed volume is left out.

The strains along unloaded axes follow from the elastic energy per volume of an isotropic solid,
\begin{equation}
u=\frac{\lambda}{2}s_V^2+\mu\left(\epsilon_1^2+\epsilon_2^2+\epsilon_3^2\right),
\end{equation}
with
\begin{equation}
\lambda=\frac{Y\nu}{(1+\nu)(1-2\nu)},\qquad 2\mu=\frac{Y}{1+\nu}.
\end{equation}
The stress along axis $i$ is $\sigma_i=\partial u/\partial\epsilon_i=\lambda s_V+2\mu\epsilon_i$. Along a free axis it vanishes, which is also the condition for minimum energy.

\paragraph{Bar pulled along one axis.} Let $\epsilon_1=e$ and $\epsilon_2=\epsilon_3=f$. A free side requires
\begin{equation}
\lambda(e+2f)+2\mu f=0,\qquad f=-\frac{\lambda}{2(\lambda+\mu)}\,e .
\end{equation}
Inserting the constants,
\begin{equation}
\lambda+\mu=\frac{Y}{1+\nu}\left[\frac{\nu}{1-2\nu}+\frac12\right]=\frac{Y}{2(1+\nu)(1-2\nu)},
\end{equation}
so $f=-\nu e$: the bar becomes thinner. The volume strain and the stress are
\begin{align}
s_V&=e-2\nu e=(1-2\nu)e,\\
\sigma_1&=\frac{Y\nu e}{1+\nu}+\frac{Ye}{1+\nu}=Ye .
\end{align}
With $e=0.005$ this gives $s_V=0.44\times0.005=0.0022$, a shift of $22$ meV and a stress of $0.75$ GPa.

\paragraph{Film stretched along two axes.} Let $\epsilon_1=\epsilon_2=e$, and let the surface normal be free with strain $f$. Then
\begin{equation}
\lambda(2e+f)+2\mu f=0,\qquad f=-\frac{2\lambda}{\lambda+2\mu}\,e .
\end{equation}
Here
\begin{equation}
\lambda+2\mu=\frac{Y}{1+\nu}\left[\frac{\nu}{1-2\nu}+1\right]=\frac{Y(1-\nu)}{(1+\nu)(1-2\nu)},
\end{equation}
and therefore $f=-2\nu e/(1-\nu)$. The volume strain and the in-plane stress are
\begin{align}
s_V&=2e-\frac{2\nu e}{1-\nu}=\frac{2(1-2\nu)}{1-\nu}\,e,\\
\sigma_1&=\frac{Ye}{1+\nu}\left[\frac{2\nu}{1-\nu}+1\right]=\frac{Ye}{1-\nu}.
\end{align}
The numbers are $s_V=(0.88/0.72)\times0.005=0.0061$, a shift of $61$ meV and a stress of $1.04$ GPa.

\begin{center}
\begin{tabular}{lcccc}
\hline
What is $0.5$ percent & $s_V$ (\%) & $|\Delta E|$ (meV) & $|\Delta E|/k_BT$ & Stress (GPa)\\
\hline
volume strain & 0.50 & 50 & 1.93 & not asked\\
strain along one axis & 0.22 & 22 & 0.85 & 0.75\\
strain along two axes & 0.61 & 61 & 2.36 & 1.04\\
\hline
\end{tabular}
\end{center}

The same percentage and the same deformation potential give shifts that differ by a factor of almost three. The bar shrinks sideways along two axes and recovers more than half of the volume it gains by stretching. The film is stretched along two axes and can shrink along one. In the limit $\nu\to1/2$ the solid keeps its volume under both loadings, and the shift vanishes in this model however large the stress is. For $\nu=0$ there is no sideways contraction, and the volume strains are $e$ and $2e$.

\section*{(e) Effect on the electron density}

Let the conduction edge $E_c$ be lowered by $|\Delta E|$, and let the strained region exchange electrons with a large reservoir that holds the Fermi level $E_F$ fixed. The electric potential produced by the added electrons is neglected, which requires a region much thinner than the screening length, the distance over which mobile electrons screen a charge. For a parabolic band the density of states grows as the square root of the energy $\varepsilon$ above the edge, so that
\begin{equation}
n=C\int_0^\infty\frac{\sqrt{\varepsilon}\,d\varepsilon}{e^{(\varepsilon+E_c-E_F)/k_BT}+1}.
\label{eq:n}
\end{equation}
The constant $C$ contains the effective mass, which is assumed not to change with strain.

If the edge lies many $k_BT$ above the Fermi level, the exponential is large for every $\varepsilon$ and the $1$ in the denominator can be dropped:
\begin{equation}
n\approx C\,e^{-(E_c-E_F)/k_BT}\int_0^\infty\sqrt{\varepsilon}\,e^{-\varepsilon/k_BT}\,d\varepsilon .
\end{equation}
The integral does not contain $E_c$ and cancels in the ratio of the densities after and before the shift:
\begin{equation}
\frac{n'}{n}=e^{|\Delta E|/k_BT}=e^{1.934}=6.92 .
\end{equation}
Numerical integration of equation (\ref{eq:n}) with the edge going from $300$ to $250$ meV above the Fermi level also gives $6.92$. A shift of half a percent of $10$ eV thus changes the density by a factor of seven, because the density depends exponentially on the shift measured in units of $k_BT$.

The factor is smaller when the states near the edge are already well filled. Let the edge start at the Fermi level, and write $F=e^{|\Delta E|/k_BT}$ and $z=e^{\varepsilon/k_BT}\ge1$. The occupation of a state at height $\varepsilon$ above the edge grows by the factor
\begin{equation}
r(z)=\frac{z+1}{z/F+1},\qquad
\frac{dr}{dz}=\frac{1-1/F}{(z/F+1)^2}>0 .
\end{equation}
It rises from $r(1)=2/(1+1/6.92)=1.75$ at the edge towards $F=6.92$ far above it. The density must grow by a factor between these two values, and the integral gives $3.57$.

The outcome is different if the strained region is isolated and its number of conduction electrons is fixed, for example by donors that have all given up an electron, with negligible excitation across the gap. The change of volume, which is below one percent here, is neglected, so that $n$ is fixed as well. Equation (\ref{eq:n}) depends on $E_c$ and $E_F$ only through their difference. A fixed $n$ therefore requires a fixed $E_c-E_F$, and the Fermi level moves down with the edge. The band edge still shifts by $50$ meV, but the density stays the same. The factor of seven thus needs a supply of electrons as well as a strain, and also a negligible electric potential. In a uniformly doped region much wider than the screening length, the interior must be neutral. The density there stays equal to that of the ionized donors, even if a reservoir is present.

The main values used above, with further intermediate quantities, are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
strain: 0.005 (= 0.5 percent)
size of deformation potential: 10.0 eV
band-edge shift: 50.0 meV = 8.011e-21 J
temperature: 300 K
thermal energy kT: 25.85 meV
shift / kT: 1.934
temperature at which kT = shift: 580 K
-- lattice model --
period a: 0.27 nm, amplitude V1: 0.50 eV
free-electron energy at zone boundary: 5.158 eV
lower edge energy, unstrained: 4.652 eV
lower edge mean kinetic energy: 5.164 eV
lower edge D = -2 T_kin: -10.328 eV
lower edge slope from grid: -10.329 eV
lower edge linear shift: -51.64 meV
lower edge grid shift: -51.26 meV
upper edge energy, unstrained: 5.652 eV
upper edge mean kinetic energy: 5.164 eV
upper edge D = -2 T_kin: -10.329 eV
upper edge slope from grid: -10.329 eV
upper edge linear shift: -51.64 meV
upper edge grid shift: -51.26 meV
upper edge, shortfall of true shift: 0.74 percent
estimate 3s/2 of shortfall: 0.75 percent
gap, unstrained: 1.000 eV
size of gap change: 0.0030 meV
-- loading, volume deformation potential of the same size --
Young's modulus: 150 GPa, Poisson ratio: 0.28
uniaxial volume strain: 0.220 percent
uniaxial edge shift: 22.0 meV
uniaxial shift / kT: 0.85
uniaxial stress: 0.75 GPa
biaxial volume strain: 0.611 percent
biaxial edge shift: 61.1 meV
biaxial shift / kT: 2.36
biaxial stress: 1.04 GPa
-- electron density, edge lowered at fixed Fermi level --
exp(shift/kT): 6.92
start edge above Fermi level: 300 meV
density factor from that start: 6.92
density factor, edge starting at Fermi level: 3.57
\end{verbatim}
